# Normal strain of a coherent (001) film under hydrostatic pressure

**Question**

I have a 40 nm ZnSe film grown coherently on a (001) GaAs wafer 0.4 mm thick, and I want to put it in a pressure cell at 1 GPa. I need the change of the film's lattice parameter along the normal.

My first thought was that the pressure is hydrostatic, so every length in the film shrinks by \(P/(3B)\), with \(B\) the bulk modulus of the film. But the film is locked to the wafer, so it cannot choose its own in-plane length. My second thought was to hold the in-plane lengths fixed and use \(P/C_{11}\). That gives more than twice the first answer. Which is right? And does the misfit strain, which is there before I apply any pressure, change the result?

**Answer**

Neither is right here, because the wafer holds the film but also shrinks under pressure. The fluid fixes the stress on the film's free face, while the wafer fixes the film's in-plane strain. The calculation needs one condition of each kind.

**Conventions and assumptions**

Let \(z\) be the film normal and \(x,y\) the in-plane cube axes. Extension and tensile stress are positive, so a fluid at pressure \(P\) exerts the normal stress \(-P\). Here \(P\) is the increase above ambient pressure. Strains caused by pressure are relative length changes measured from the coherent film at ambient pressure. Film stresses are likewise changes from that state; the stress that misfit causes already at ambient pressure comes on top of them. The film has stiffnesses \(C_{11},C_{12},C_{44}\); the substrate's carry an index \(s\).

I assume linear elasticity, constant temperature, retained coherence, no phase change, and a film much thinner than the substrate and much narrower in height than in width. The last condition matters because the fluid also presses on the film's edges. Near an edge, shear across the interface passes load between film and wafer. The calculation describes the region away from the edges.

**The substrate sets the in-plane strain**

For a cubic crystal strained along its cube axes, Hooke's law reads

\[
\sigma_{xx}=C_{11}e_{xx}+C_{12}(e_{yy}+e_{zz}),
\]

and cyclically for the other axes. A thick substrate hardly feels the film, so all three of its normal stresses are \(-P\). By cubic symmetry its three strains are equal; call them \(e_\parallel\). Then

\[
-P=(C_{11s}+2C_{12s})\,e_\parallel .
\]

The bulk modulus follows from the same equation. The volume strain is \(3e_\parallel\), and \(B_s=-P/(3e_\parallel)\), so \(3B_s=C_{11s}+2C_{12s}\) and

\[
e_\parallel=-\frac{P}{3B_s}.
\]

Coherence means that film and substrate keep the same in-plane atomic spacing. Their relative changes of spacing are therefore equal, and the film has \(e_{xx}=e_{yy}=e_\parallel\).

**The fluid sets the normal stress**

The free face carries no shear stress. For this orientation \(\sigma_{xz}=2C_{44}e_{xz}\) and \(\sigma_{yz}=2C_{44}e_{yz}\), so both shears vanish. Only the normal strain \(e_\perp=e_{zz}\) is left to find. The normal stress on the face is \(-P\):

\[
C_{11}e_\perp+2C_{12}e_\parallel=-P .
\]

Move the second term to the right and insert \(e_\parallel\):

\[
C_{11}e_\perp=-P+\frac{2C_{12}P}{3B_s},
\]

\[
\boxed{\,e_\perp=-\frac{P}{C_{11}}\left[1-\frac{2C_{12}}{C_{11s}+2C_{12s}}\right]\,}
\]

The factor in front is your second guess. The bracket corrects it: the shrinking wafer squeezes the film sideways, and for positive \(C_{12}\) this pushes the film outward along the normal.

**The film's stress is not hydrostatic**

Your first guess becomes useful if we split the strain into the part a free film would have and a remainder:

\[
e_\parallel=-\frac{P}{3B}+d,\qquad e_\perp=-\frac{P}{3B}+n,\qquad 3B=C_{11}+2C_{12}.
\]

Put these into the face condition. The free-film parts give \((C_{11}+2C_{12})(-P/3B)=-P\), which cancels the right-hand side. What remains is

\[
C_{11}n+2C_{12}d=0,\qquad n=-\frac{2C_{12}}{C_{11}}\,d,\qquad
d=P\left(\frac1{3B}-\frac1{3B_s}\right).
\]

So the film is compressed as if free, then stretched in the plane by \(d\) and thinned by the Poisson response \(n\). The in-plane stress is

\[
\sigma_\parallel=(C_{11}+C_{12})e_\parallel+C_{12}e_\perp
=-P+(C_{11}+C_{12})d+C_{12}n .
\]

With \(n\) inserted,

\[
\sigma_\parallel=-P+Md,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .
\]

If the film is more compressible than the wafer, \(d>0\): the film wants to shrink more than it may, and the in-plane compression added by the pressure is weaker than that of the fluid.

**Limits, and a film that thickens under pressure**

- For a rigid substrate, \(B_s\to\infty\) and \(e_\perp\to-P/C_{11}\), your second guess.
- For equal bulk moduli, \(d=n=0\). The film strain is \(-P/(3B)\), your first guess, and its stress is hydrostatic.
- If \(2C_{12}>3B_s\), the bracket is negative and the film becomes thicker under pressure.

The last case needs a stiff film on a soft substrate. Take round model values \(C_{11}=500\), \(C_{12}=150\) GPa on \(C_{11s}=90\), \(C_{12s}=50\) GPa. At 1 GPa,

\[
e_\perp=-\frac{1}{500}\left[1-\frac{300}{190}\right]=+0.116\,\% .
\]

The film's volume still falls. Adding the three strains gives

\[
2e_\parallel+e_\perp=-\frac{P}{C_{11}}-\frac{2P}{3B_s}\left(1-\frac{C_{12}}{C_{11}}\right),
\]

which is negative because a stable cubic crystal has \(C_{11}>C_{12}\).

**Your film at 1 GPa**

I use model inputs of roughly the right size for the two materials: \(C_{11}=86\), \(C_{12}=51\) GPa for ZnSe, and \(C_{11s}=119\), \(C_{12s}=54\) GPa for GaAs. Then \(3B=188\) GPa and \(3B_s=227\) GPa, so

\[
e_\parallel=-\frac{1}{227}=-0.441\,\%,
\]

\[
e_\perp=-\frac{1}{86}\left[1-\frac{102}{227}\right]
=-1.1628\,\%\times0.5507=-0.640\,\% .
\]

A free film would give \(-0.532\,\%\), and a rigid wafer \(-1.163\,\%\). The 40 nm film becomes thinner by about 0.26 nm.

The in-plane stretch relative to a free film is \(d=0.532\,\%-0.441\,\%=0.091\,\%\). With \(M=76.5\) GPa, the excess stress is \(Md=0.070\) GPa, so pressure changes the in-plane stress by \(-0.930\) GPa instead of \(-1\) GPa. The film's volume strain is \(-1.52\,\%\), against \(-1.60\,\%\) for a free film: it thins more, but loses less volume.

**Where the misfit enters**

Define the misfit at ambient pressure by \(m=(a_s-a_f)/a_f\), where \(a_f\) and \(a_s\) are the free lattice parameters. As inputs for the example I choose \(a_f=0.5668\) nm and \(a_s=0.5653\) nm; the misfit is a small difference between them, so use measured values for your own sample. This choice gives \(m=-0.265\,\%\): the film is compressed in the plane. With no load on its face, \(C_{11}e_{\perp0}+2C_{12}m=0\), hence

\[
e_{\perp0}=-\frac{2C_{12}}{C_{11}}m=+0.314\,\% .
\]

In linear elasticity the misfit solution and the pressure solution add. The misfit therefore changes the starting lattice parameter but not the pressure strain. The normal lattice parameter starts at \(0.5668\times1.00314=0.56858\) nm and falls to \(0.56858\times(1-0.00640)=0.56494\) nm.

Pressure also changes the mismatch itself, because the two free crystals shrink at different rates. To first order, dropping products of \(m\) and pressure strains,

\[
m(P)=m+P\left(\frac1{3B}-\frac1{3B_s}\right).
\]

At 1 GPa this is \(-0.2646\,\%+0.0914\,\%\approx-0.173\,\%\). The linear estimate of the pressure where it vanishes is \(0.265/0.0914\approx2.9\) GPa.

**How good is linear elasticity here?**

Elastic stiffness changes with pressure, so I compared the formula with a finite-strain model in which the bulk modulus rises. Let \(l_i\) be the logarithms of the three stretches and \(L=l_x+l_y+l_z\), the logarithm of the volume ratio. The energy per reference volume is

\[
W=\frac{C_{11}}2\sum_i l_i^2+C_{12}\sum_{i<j}l_il_j-\frac{B(B'-2)}6L^3 .
\]

The cubic term is chosen to make \(B'\) the pressure derivative of the bulk modulus. To see this, set \(l_i=L/3\), which gives \(W=BL^2/2-B(B'-2)L^3/6\). Pressure is \(P=-e^{-L}W'(L)\), and the bulk modulus at that pressure is \(K=-dP/dL=e^{-L}(W''-W')\). At \(L=0\),

\[
K=B,\qquad \frac{dK}{dL}=W'''-2W''=-BB',\qquad
\frac{dK}{dP}=\frac{-BB'}{-B}=B' .
\]

I took the rough value \(B'=4.5\) for both materials. The substrate's stretch is the local minimum of \(W+Pe^{L}\) near zero strain, with equal stretches. The film's normal stretch is the corresponding local minimum of its own \(W+Pe^{L}\), with the in-plane stretches held at the substrate's spacing. Only these nearby minima have physical meaning: at large expansion the cubic term makes the energy fall again, and the model does not apply there. As a test at \(10^{-4}\) GPa without misfit, this model agreed with the boxed formula to within one part in \(10^4\).

At 1 GPa the model gives \(-0.616\,\%\) without misfit and \(-0.609\,\%\) with it. The magnitudes are 3.7 % and 5.0 % below the linear result. So misfit does affect the pressure strain beyond linear theory, though weakly here. The model includes finite geometry and volume stiffening but no separate anharmonicity of shear, so these figures estimate the size of the error and are not a better prediction for real ZnSe.

The zero-mismatch pressure moves more, from 2.9 to 3.5 GPa. To second order in pressure, put \(K=B+B'P\) into \(dL/dP=-1/K\) and integrate:

\[
\frac L3=-\frac{P}{3B}+\frac{B'P^2}{6B^2}.
\]

Subtracting the film's value from the substrate's, with the same \(B'\), gives the change of mismatch:

\[
\frac P3\left(\frac1B-\frac1{B_s}\right)
-\frac{B'P^2}{6}\left(\frac1{B^2}-\frac1{B_s^2}\right).
\]

The second term opposes the first because the softer film stiffens more in relative terms. The mismatch therefore closes more slowly than the linear law says. The second-order form gives the direction but overshoots the size: set against the misfit, it vanishes at about 3.9 GPa, so higher orders matter at this pressure. Integrating \(K=B+B'P\) exactly gives 3.6 GPa. The result also depends on taking the same \(B'\) for both crystals: with the wafer at 4.5 and the film at 4.0 or 5.0, the exact integration gives 3.3 or 4.0 GPa.

**Is the wafer thick enough?**

The film's excess stress \(s=Md\) pulls on the wafer. Per unit width the force is \(F=sh_f\), where \(h_f\) is the film thickness, and the wafer of thickness \(h_s\) receives \(-F\) at its top surface. The derivation of \(M\) applies to the wafer too: extra in-plane strain at unchanged normal stress costs the modulus \(M_s\), here 124 GPa.

Uniform strain \(u\) balances the force, \(M_sh_su=-F\). Curvature \(\kappa\), giving the strain \(\kappa\zeta\) at height \(\zeta\) above the midplane, balances the moment:

\[
M_s\kappa\int_{-h_s/2}^{h_s/2}\zeta^2d\zeta
=\frac{M_s\kappa h_s^3}{12}=-\frac{Fh_s}{2},
\qquad \kappa=-\frac{6F}{M_sh_s^2}.
\]

At the top surface, \(\zeta=h_s/2\), the two contributions add to

\[
\delta e_\parallel=-\frac{F}{M_sh_s}-\frac{3F}{M_sh_s}
=-\frac{4s}{M_s}\frac{h_f}{h_s}.
\]

With \(h_f/h_s=10^{-4}\) this is \(-2.3\times10^{-7}\). The normal strain shifts by \(-(2C_{12}/C_{11})\delta e_\parallel=+2.7\times10^{-7}\), about 0.004 % of the pressure strain. The estimate holds to leading order in \(h_f/h_s\) and assumes that the wafer is free to bend.

**What changes with orientation**

The boxed formula belongs to (001). For a (111) film, let \(\mathbf n=(1,1,1)/\sqrt3\) be the normal. The strain is \(e_\parallel\) in the plane and \(e_\perp\) along \(\mathbf n\), so each diagonal component on the cube axes is \((2e_\parallel+e_\perp)/3\). Cubic Hooke's law can be written as

\[
\sigma_{ij}=C_{12}\delta_{ij}\sum_k e_{kk}+2C_{44}e_{ij}
+(C_{11}-C_{12}-2C_{44})\,\delta_{ij}e_{ii},
\]

with no sum over \(i\) in the last term. Acting on \(\mathbf n\), each term gives a vector along \(\mathbf n\), so the face again has no shear stress. The normal component is

\[
\sigma_{nn}=\frac{C_{11}+2C_{12}+4C_{44}}3e_\perp
+\frac{2(C_{11}+2C_{12}-2C_{44})}3e_\parallel=-P .
\]

With the rough value \(C_{44}=40\) GPa, the coefficients are 116 and 72 GPa, and

\[
e_\perp=-\frac1{116}\left[1-\frac{72}{227}\right]=-0.589\,\% .
\]

At the same pressure and wafer compression, the (111) film thins about 8 % less than the (001) film.

**What to expect in the real cell**

The constants above are in the usual range for ZnSe and GaAs, but a careful comparison should use measured values for your temperature. Ultrasonic constants are adiabatic, while a slow pressure run is isothermal. At constant entropy, compression heats the crystal by \(dT=-\gamma T\,dV/V\), with \(\gamma\) the Grüneisen parameter. At fixed volume, heating raises the pressure by \(3\alpha B_T\,dT\), with \(\alpha\) the linear expansion coefficient. Hence \(B_S=B_T(1+3\alpha\gamma T)\). The extra stress is isotropic and depends on the volume strain, so \(C_{11}\) and \(C_{12}\) both fall by \(B_S-B_T\) in the isothermal case. For \(\gamma=0.8\), \(T=300\) K and \(\alpha=7\times10^{-6}\) and \(6\times10^{-6}\) K\(^{-1}\) for film and wafer, this makes the normal strain 0.5 % larger in magnitude.

A temperature drift \(\Delta T\) adds the film's own expansion and the Poisson response to the difference in expansion:

\[
\alpha_f\Delta T+\frac{2C_{12}}{C_{11}}(\alpha_f-\alpha_s)\Delta T .
\]

For 10 K of warming this is \(+8.2\times10^{-5}\), offsetting about 1.3 % of the pressure strain.

Of the departures from the model estimated here, loss of coherence would have the largest effect if it occurred. Thick ZnSe films on GaAs relax by forming misfit dislocations. If your film lost coherence completely during the run, it would approach the free lattice parameter at pressure. Measured from the coherent starting state, its normal strain would be

\[
\frac{1-0.00532}{1+0.00314}-1=-0.843\,\%,
\]

about a third larger in magnitude than the coherent value. This is a limiting case, not a likely one: pressure reduces the mismatch, so the misfit energy that drives relaxation, which goes as \(m^2\), falls to about 0.43 of its ambient value at 1 GPa. A Matthews–Blakeslee estimate for 60° dislocations puts the critical thickness a little below 50 nm at ambient pressure and near 80 nm at 1 GPa, both above your 40 nm. A film that had relaxed before the run would, in linear theory, still give \(-0.640\,\%\) if it stayed bonded with its dislocations fixed, and the free value \(-0.532\,\%\) if it could slide on the wafer. Measuring an in-plane lattice spacing of film and wafer along with the normal one would tell these cases apart.

For a film that stays coherent, I would expect a normal strain of about \(-0.6\) to \(-0.7\,\%\) at 1 GPa. The film constants set this range: \(C_{11},C_{12}=90.0,53.4\) GPa give a linear strain of \(-0.59\,\%\) and \(81.0,48.8\) GPa give \(-0.70\,\%\), a spread larger than the nonlinear correction, and they move the linear zero-mismatch pressure to 3.9 and 2.2 GPa. The numerical output below lists the values at higher precision than these rough constants justify.

## Values computed for the example and the checks

```
Inputs (rough typical values, ZnSe on GaAs regime)
film C11, C12, C44: 86, 51, 40 GPa
substrate C11, C12, C44: 119, 54, 59 GPa
pressure increase: 1.0 GPa
free lattice parameters, film and substrate: 0.5668, 0.5653 nm
film thickness: 40 nm
substrate thickness: 400000 nm
pressure derivative of B, both materials: 4.5
thermal expansion, film and substrate: 7e-06, 6e-06 1/K
Grueneisen parameter 0.8, temperature 300 K
Linear results
3B of film: 188 GPa
3B of substrate: 227 GPa
in-plane pressure strain: -0.4405 %
normal pressure strain: -0.6403 %
bracket 1 - 2 C12/(3B substrate): 0.5507
normal strain of a free film: -0.5319 %
normal strain on a rigid substrate: -1.1628 %
volume strain of coherent film: -1.5214 %
volume strain of free film: -1.5957 %
film thickness change: -0.2561 nm
biaxial modulus M of film: 76.51 GPa
biaxial modulus M of substrate: 123.99 GPa
in-plane film stress caused by pressure: -0.9301 GPa
excess over hydrostatic stress: 0.0699 GPa
same normal strain for a (111) film: -0.5886 %
Misfit
misfit at ambient pressure: -0.2646 %
ambient normal strain from misfit: 0.3139 %
ambient in-plane misfit stress: -0.2025 GPa
mismatch under pressure: -0.1733 %
normal lattice parameter, ambient: 0.56858 nm
normal lattice parameter, under pressure: 0.56494 nm
zero-mismatch pressure, linear: 2.90 GPa
zero-mismatch pressure, finite strain: 3.54 GPa
Sign reversal: film C11, C12 = 500, 150; substrate 90, 50 GPa
normal strain at 1 GPa, linear: 0.1158 %
Neglected effects
finite-strain normal strain, no misfit: -0.6164 %
finite-strain normal strain, with misfit: -0.6085 %
relative change, no misfit: -3.73 %
relative change, with misfit: -4.96 %
in-plane strain shift, finite substrate: -2.26e-07
normal strain shift, finite substrate: 2.68e-07
normal strain from 10 K warming: 8.19e-05
relative change, isothermal constants: 0.52 %
normal strain if coherence is fully lost: -0.8431 %
```
